# Same-voxel acid neutralization vanishes as three-dimensional voxels shrink: verification in Python

```python
# Result under test: point acids and quenchers hop on cubic voxels of side h
# and react only in the same voxel with propensity k/h^3 (k fixed).
# In a periodic box of volume V the pair mean reaction time is
#     T = V * (1/k + g_N/(D*h)),   D = D_acid + D_quencher,
# so that neutralization disappears as h -> 0 in three dimensions.
# g_N: lattice Green function at the origin without its uniform mode;
# g: its infinite-lattice value; c: finite-box constant, g_N ~ g - c/N.
# Lengths in nm, times in s, energies in eV.
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0e

box = 8.0
volume = box**3
D_acid, D_quencher = 0.4, 0.1
D = D_acid + D_quencher
sigma = 0.5
bake = 60.0
temperature = 373.0
n_acid, n_quencher = 24, 15
k = 4 * math.pi * D * sigma


def spectrum(N, dim=3):
    one = 2 - 2 * np.cos(2 * np.pi * np.arange(N) / N)
    total = one
    for _ in range(dim - 1):
        total = np.add.outer(total, one)
    return total.ravel()


def green_sum(N):
    return np.sum(1 / spectrum(N)[1:]) / N**3


def solve_walk(hop, sink, source):
    """Conjugate gradients for (sink - hop*Laplacian) u = source, periodic."""
    dim = sink.ndim

    def apply(u):
        out = (sink + 2 * dim * hop) * u
        for axis in range(dim):
            out -= hop * (np.roll(u, 1, axis) + np.roll(u, -1, axis))
        return out

    u = np.zeros_like(sink)
    res = source.copy()
    direction = res.copy()
    rr = np.sum(res * res)
    target = 1e-18 * rr
    for _ in range(5000):
        image = apply(direction)
        step = rr / np.sum(direction * image)
        u += step * direction
        res -= step * image
        new = np.sum(res * res)
        if new < target:
            break
        direction = res + (new / rr) * direction
        rr = new
    true_res = source - apply(u)
    assert np.sum(true_res**2) < 1e-12 * np.sum(source**2)
    return u


def local_times(N, rate_constant, dim=3):
    h = box / N
    sink = np.zeros((N,) * dim)
    sink[(0,) * dim] = rate_constant / h**dim
    u = solve_walk(D / h**2, sink, np.ones_like(sink))
    return u.mean(), u[(0,) * dim]


# Lattice constant and finite-box constant from heat kernels
g = quad(lambda u: 2 * u * i0e(2 * u * u)**3, 0, np.inf, limit=200)[0]
images = np.arange(1, 30)
split = 0.08


def short_part(t):
    s = 2 * np.sum(np.exp(-images**2 / (4 * t)))
    return (4 * math.pi * t)**-1.5 * (3 * s + 3 * s**2 + s**3) - 1


def long_part(t):
    s = 2 * np.sum(np.exp(-4 * math.pi**2 * images**2 * t))
    return 3 * s + 3 * s**2 + s**3


c = -(quad(short_part, 0, split)[0] + quad(long_part, split, 3)[0]
      - 2 * (4 * math.pi)**-1.5 / math.sqrt(split))
assert abs(64 * (g - green_sum(64)) - c) < 2e-4


def k_effective(h):
    return k / (1 + k * g / (D * h))


# Full two-particle generator, without reduction to relative motion
def ring_laplacian(N):
    eye = np.eye(N)
    ring = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
    return (np.kron(np.kron(ring, eye), eye)
            + np.kron(np.kron(eye, ring), eye)
            + np.kron(np.kron(eye, eye), ring))


N = 3
h = box / N
lap = ring_laplacian(N)
eye = np.eye(N**3)
loss = np.diag(eye.ravel()) * k / h**3
generator = (loss - D_acid / h**2 * np.kron(lap, eye)
             - D_quencher / h**2 * np.kron(eye, lap))
pair_full = np.linalg.solve(generator, np.ones(N**6)).mean()
pair_formula = volume * (1 / k + green_sum(N) / (D * h))
assert abs(pair_full / pair_formula - 1) < 1e-9

# Mean times on finer grids
sizes = [4, 8, 16, 32]
fixed_k_time = {}
for N in sizes:
    h = box / N
    mean, at_contact = local_times(N, k)
    fixed_k_time[N] = mean
    assert abs(mean / (volume * (1 / k + green_sum(N) / (D * h))) - 1) < 1e-6
    assert abs(at_contact / (volume / k) - 1) < 1e-6

# One and two dimensions
for N in (16, 64):
    expected = box / 1.0 + (box**2 - (box / N)**2) / (12 * D)
    assert abs(local_times(N, 1.0, 1)[0] / expected - 1) < 1e-6
growth_2d = local_times(64, 1.0, 2)[0] - local_times(32, 1.0, 2)[0]
growth_2d_law = box**2 * math.log(2) / (2 * math.pi * D)
assert abs(growth_2d / growth_2d_law - 1) < 0.01

# Reaction before escape, pair starting in one voxel; far shell absorbs.
# The finite shell distance lowers the occupation time by about 1.4 percent.
N, h = 40, 0.5
sink = np.zeros((N, N, N))
sink[N // 2, :, :] = sink[:, N // 2, :] = sink[:, :, N // 2] = 1e3 * D / h**2
sink[0, 0, 0] = k / h**3
source = np.zeros_like(sink)
source[0, 0, 0] = k / h**3
react_first = solve_walk(D / h**2, sink, source)[0, 0, 0]
ratio = k * g / (D * h)
react_first_law = ratio / (1 + ratio)
assert abs(react_first - react_first_law) < 0.01


# Pair reaction probability within a fixed time, by Laplace inversion
def pair_probability(N, t, terms=20):
    h = box / N
    rates = D / h**2 * spectrum(N)
    kappa = k / h**3

    def transform(s):
        occupation = np.mean(1 / (s + rates))
        return kappa / (N**3 * s**2 * (1 + kappa * occupation))

    r = 2 * terms / (5 * t)
    total = 0.5 * math.exp(r * t) * transform(r)
    for j in range(1, terms):
        angle = j * math.pi / terms
        cot = 1 / math.tan(angle)
        s = r * angle * (cot + 1j)
        weight = 1 + 1j * (angle + (angle * cot - 1) * cot)
        total += (np.exp(s * t) * transform(s) * weight).real
    return total * r / terms


N = 8
h = box / N
matrix = -D / h**2 * ring_laplacian(N)
matrix[0, 0] += k / h**3
values, vectors = np.linalg.eigh(matrix)
survival = np.sum(np.exp(-values * bake) * vectors.sum(0)**2) / N**3
assert abs(1 - survival - pair_probability(N, bake)) < 1e-6
probability, bound = {}, {}
for N in sizes + [64]:
    h = box / N
    probability[N] = pair_probability(N, bake)
    bound[N] = (h**3 + 6 * D * bake * h) / volume
    assert 0 < probability[N] < bound[N]
small_h_ratio = probability[64] * g * volume / (D * (box / 64) * bake)
assert abs(small_h_ratio - 1) < 0.1
assert probability[64] < 0.6 * probability[32] < 0.6 * probability[16]

# Repair with a voxel-dependent constant, above the critical voxel size.
# The large-grid limit omits a remainder of relative order 1/N^2, so the
# tolerance on that limit scales as 1/N^2; the finite-grid law is tested too.
h_star = g * k / D
assert abs(k_effective(h_star) / k - 0.5) < 1e-12
target_time = volume / k - c * volume / (D * box)
repaired = {}
for N in (3, 4, 5):
    h = box / N
    assert h > h_star
    k_voxel = 1 / (1 / k - g / (D * h))
    repaired[N] = (k_voxel, local_times(N, k_voxel)[0])
    finite_grid = volume / k + volume * (green_sum(N) - g) / (D * h)
    assert abs(repaired[N][1] / finite_grid - 1) < 1e-6
    assert abs(repaired[N][1] / target_time - 1) < 0.1 / N**2

# Repair with a fixed physical reaction radius, same macroscopic constant
radius = 1.0
x_radius = brentq(lambda x: 4 * math.pi * D * radius
                  * (1 - math.tanh(x) / x) - k, 0.1, 50)
rate_inside = x_radius**2 * D / radius**2
radius_time = {}
for N in sizes:
    h = box / N
    reach = int(radius / h + 0.5)
    cells = np.arange(-reach, reach + 1)
    sub = (np.arange(8) + 0.5) / 8 - 0.5
    x2 = ((cells[:, None] + sub).ravel() * h)**2
    inside = (x2[:, None, None] + x2[None, :, None] + x2) < radius**2
    n = len(cells)
    fraction = inside.reshape(n, 8, n, 8, n, 8).mean(axis=(1, 3, 5))
    sink = np.zeros((N, N, N))
    sink[np.ix_(cells % N, cells % N, cells % N)] = rate_inside * fraction
    radius_time[N] = solve_walk(D / h**2, sink, np.ones_like(sink)).mean()
# 2 percent allows for grid error and the omitted radius^2/D terms
assert abs(radius_time[32] / target_time - 1) < 0.02
assert abs(radius_time[32] / radius_time[16] - 1) < 0.03


# Event-by-event simulation of the whole block
def quencher_left(N, neighbours, rng):
    h = box / N
    hop_a, hop_b, kappa = D_acid * 6 / h**2, D_quencher * 6 / h**2, k / h**3
    acids = [rng.randrange(N**3) for _ in range(n_acid)]
    bases = [rng.randrange(N**3) for _ in range(n_quencher)]
    occ_a, occ_b = [0] * N**3, [0] * N**3
    for site in acids:
        occ_a[site] += 1
    for site in bases:
        occ_b[site] += 1
    pairs = sum(occ_b[site] for site in acids)
    draw, log = rng.random, math.log
    t = 0.0
    move_a, move_b = hop_a * len(acids), hop_b * len(bases)
    while bases:
        total = move_a + move_b + kappa * pairs
        t -= log(1 - draw()) / total
        if t > bake:
            break
        pick = draw() * total
        if pick < move_a:
            j = min(int(pick / hop_a), len(acids) - 1)
            old = acids[j]
            new = neighbours[old][int(6 * draw())]
            pairs += occ_b[new] - occ_b[old]
            occ_a[old] -= 1
            occ_a[new] += 1
            acids[j] = new
        elif pick < move_a + move_b or not pairs:
            j = min(int((pick - move_a) / hop_b), len(bases) - 1)
            old = bases[j]
            new = neighbours[old][int(6 * draw())]
            pairs += occ_a[new] - occ_a[old]
            occ_b[old] -= 1
            occ_b[new] += 1
            bases[j] = new
        else:
            i, j = rng.choice([(i, j) for i, a in enumerate(acids)
                               for j, b in enumerate(bases) if a == b])
            site = acids.pop(i)
            bases.pop(j)
            pairs -= occ_a[site] + occ_b[site] - 1
            occ_a[site] -= 1
            occ_b[site] -= 1
            move_a, move_b = hop_a * len(acids), hop_b * len(bases)
    return len(bases) / n_quencher


def well_mixed_left(rate_constant):
    chain = np.zeros((n_quencher + 1, n_quencher + 1))
    for b in range(1, n_quencher + 1):
        rate = rate_constant * b * (b + n_acid - n_quencher) / volume
        chain[b, b] -= rate
        chain[b - 1, b] += rate
    final = expm(chain * bake)[:, n_quencher]
    return final @ np.arange(n_quencher + 1) / n_quencher


rng = random.Random(20)
left = {}
for N in sizes:
    index = np.arange(N**3).reshape(N, N, N)
    neighbours = np.stack([np.roll(index, shift, axis).ravel()
                           for axis in range(3) for shift in (1, -1)],
                          axis=1).tolist()
    runs = 50 if N == 32 else 100
    sample = [quencher_left(N, neighbours, rng) for _ in range(runs)]
    error = np.std(sample, ddof=1) / math.sqrt(runs)
    predicted = well_mixed_left(k_effective(box / N))
    left[N] = (np.mean(sample), error, predicted)
    # 0.05 allows for correlations absent from the well-mixed comparison
    assert abs(left[N][0] - predicted) < 0.05 + 3 * error
assert left[32][0] > left[16][0] > left[4][0]

# Sizes of neglected effects
kT = const.k * temperature / const.e
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9
permittivity, dipole_debye, activation, film = 3.0, 1.0, 1.0, 30.0
dipole = dipole_debye * 1e-21 / const.c / const.e * 1e9
charge_dipole = coulomb * dipole / (permittivity * sigma**2)
onsager = coulomb / (permittivity * kT)
ion_factor = (onsager / sigma) / (1 - math.exp(-onsager / sigma))
acid_length = math.sqrt(2 * D_acid * bake)
crowding = (n_acid + n_quencher) * math.pi * sigma**3 / 6 / volume

print(f"box side {box:.1f} nm, volume {volume:.0f} nm^3")
print(f"acids {n_acid}, quenchers {n_quencher}")
print(f"densities: acid {n_acid/volume:.4f}, "
      f"quencher {n_quencher/volume:.4f} nm^-3")
print(f"D acid {D_acid}, D quencher {D_quencher}, sum {D} nm^2/s")
print(f"contact distance {sigma} nm, bake {bake:.0f} s at {temperature:.0f} K")
print(f"intended rate constant k = {k:.4f} nm^3/s")
print(f"lattice constant g = {g:.6f}, finite-box constant c = {c:.6f}")
print(f"critical (half-rate) voxel h* = {h_star:.4f} nm = "
      f"{h_star*10:.2f} angstrom")
print(f"h*/contact distance = {h_star/sigma:.4f}")
print(f"V/k = {volume/k:.2f} s; continuum pair time {target_time:.2f} s")
print(f"two-particle solve, 3 voxels per side: {pair_full:.4f} s; "
      f"formula {pair_formula:.4f} s")
print("h (nm), g_N, k_eff (nm^3/s), pair time fixed k (s), fixed radius (s)")
for N in sizes:
    print(f"  {box/N:.3f}  {green_sum(N):.5f}  {k_effective(box/N):.4f}  "
          f"{fixed_k_time[N]:.2f}  {radius_time[N]:.2f}")
print("h (nm), pair reaction probability in bake, upper bound")
for N in sizes + [64]:
    print(f"  {box/N:.3f}  {probability[N]:.5f}  {bound[N]:.5f}")
print(f"probability / (D h t/(g V)) at smallest h: {small_h_ratio:.4f}")
print("h (nm), quencher fraction left: simulated, std error, well-mixed k_eff")
for N in sizes:
    print(f"  {box/N:.3f}  {left[N][0]:.3f}  {left[N][1]:.3f}  "
          f"{left[N][2]:.3f}")
print(f"fraction left, well-mixed with intended k: {well_mixed_left(k):.4f}")
print(f"react before escape, h=0.5 nm: solved {react_first:.4f}, "
      f"formula {react_first_law:.4f}")
print(f"2D time added, h 0.25 to 0.125 nm: {growth_2d:.3f} s; "
      f"law {growth_2d_law:.3f} s")
for N in repaired:
    print(f"repaired k at h={box/N:.3f} nm: {repaired[N][0]:.3f} nm^3/s, "
          f"pair time {repaired[N][1]:.2f} s")
print(f"fixed radius {radius:.1f} nm, rate inside {rate_inside:.4f} 1/s")
print(f"kT = {kT:.4f} eV")
print(f"charge-dipole energy at contact {charge_dipole:.4f} eV "
      f"({dipole_debye:.0f} D, permittivity {permittivity:.0f})")
print(f"isolated pair of opposite ions: Coulomb length {onsager:.2f} nm, "
      f"rate factor {ion_factor:.1f}, h* {h_star*ion_factor:.1f} nm")
print(f"D change per K at {activation:.1f} eV activation: "
      f"{100*activation/(kT*temperature):.1f} %")
print(f"h* if D falls threefold at fixed k: {3*h_star:.2f} nm")
print(f"isolated pair in infinite medium, rate excess after bake time: "
      f"{100*sigma/math.sqrt(math.pi*D*bake):.1f} %")
print(f"acid diffusion length per axis {acid_length:.2f} nm, "
      f"{acid_length/film:.2f} of a {film:.0f} nm film")
print(f"volume fraction of reactants {100*crowding:.2f} %")
print("success")
```

Running it gives:

```
box side 8.0 nm, volume 512 nm^3
acids 24, quenchers 15
densities: acid 0.0469, quencher 0.0293 nm^-3
D acid 0.4, D quencher 0.1, sum 0.5 nm^2/s
contact distance 0.5 nm, bake 60 s at 373 K
intended rate constant k = 3.1416 nm^3/s
lattice constant g = 0.252731, finite-box constant c = 0.225785
critical (half-rate) voxel h* = 1.5880 nm = 15.88 angstrom
h*/contact distance = 3.1759
V/k = 162.97 s; continuum pair time 134.07 s
two-particle solve, 3 voxels per side: 232.5055 s; formula 232.5055 s
h (nm), g_N, k_eff (nm^3/s), pair time fixed k (s), fixed radius (s)
  2.000  0.19753  1.7512  264.11  164.96
  1.000  0.22461  1.2139  392.97  119.74
  0.500  0.23863  0.7523  651.69  131.02
  0.250  0.24568  0.4273  1169.27  133.70
h (nm), pair reaction probability in bake, upper bound
  2.000  0.20511  0.71875
  1.000  0.14252  0.35352
  0.500  0.08832  0.17603
  0.250  0.05014  0.08792
  0.125  0.02689  0.04395
probability / (D h t/(g V)) at smallest h: 0.9277
h (nm), quencher fraction left: simulated, std error, well-mixed k_eff
  2.000  0.053  0.005  0.060
  1.000  0.105  0.007  0.119
  0.500  0.212  0.009  0.230
  0.250  0.389  0.014  0.392
fraction left, well-mixed with intended k: 0.0112
react before escape, h=0.5 nm: solved 0.7580, formula 0.7605
2D time added, h 0.25 to 0.125 nm: 14.123 s; law 14.121 s
repaired k at h=2.667 nm: 7.766 nm^3/s, pair time 135.46 s
repaired k at h=2.000 nm: 15.249 nm^3/s, pair time 134.71 s
repaired k at h=1.600 nm: 417.341 nm^3/s, pair time 134.41 s
fixed radius 1.0 nm, rate inside 1.8336 1/s
kT = 0.0321 eV
charge-dipole energy at contact 0.0400 eV (1 D, permittivity 3)
isolated pair of opposite ions: Coulomb length 14.93 nm, rate factor 29.9, h* 47.4 nm
D change per K at 1.0 eV activation: 8.3 %
h* if D falls threefold at fixed k: 4.76 nm
isolated pair in infinite medium, rate excess after bake time: 5.2 %
acid diffusion length per axis 6.93 nm, 0.23 of a 30 nm film
volume fraction of reactants 0.50 %
success
```
